\section*{When a growing etch hole in a threefold crystal becomes triangular, part 2}

A hole in a single-layer crystal with a threefold axis, such as MoS$_2$, is etched from its edge. The problem is to find the shape it takes as it grows, and when this is a triangle. The unit normal $\mathbf n$ of an edge points from the void into the crystal, and the edge moves along it with a speed $v(\mathbf n)$ that depends on orientation alone.

The slow and fast edge families have speeds $v_s$ and $v_f$, with $r=v_f/v_s\ge1$. Their normals $\mathbf n_s$ and $\mathbf n_f$ alternate every $60^\circ$. The angle $\delta$ is measured from a slow normal towards an adjacent fast one, at $\delta=60^\circ$, where the slow-edge triangle has a corner. Its corners are twice as far from the centre as its sides, whose distance is the inradius.

Let $h_0(\mathbf n)$ be the reach of the starting hole along $\mathbf n$. By part (a), the hole $H(t)$ at time $t$ obeys the half-plane bound
\begin{equation}
\mathbf x\cdot\mathbf n\le h_0(\mathbf n)+v(\mathbf n)\,t
\qquad\text{for all }\mathbf x\in H(t).
\label{half}
\end{equation}
A smooth void that starts inside the hole with a gap, and grows everywhere more slowly than $v(\mathbf n)$, stays inside.

Divided by $t$, the hole tends to the region where $\mathbf x\cdot\mathbf n\le v(\mathbf n)$ for all $\mathbf n$. This is the slow-edge triangle if and only if $v(\delta)\ge2v_s\cos(60^\circ-\delta)$. Intermediate edges do not cut a corner between a slow and a fast edge, which moves with velocity $\mathbf w$, if
\begin{equation}
v(\delta)\ge\mathbf w\cdot\mathbf n=\frac{v_s\sin(60^\circ-\delta)+v_f\sin\delta}{\sin60^\circ}.
\label{chord}
\end{equation}
The condition for a triangle is then $r\ge2$.

Two earlier tests used $v_s=1$. In part (d), a nearly round polygon of 360 edges, starting at distance 1 from the origin, was followed for 1000 units of time, and the edges that outgrew the starting radius ("long edges") were counted; "midway" is the speed halfway between the families. In part (c), a grid solution was compared with an inner and an outer slow-edge triangle, whose inradii grow at the speed $v_s$.

\subsection*{(e) How do the fast edges disappear?}

\textit{A hexagonal hole starts with its slow edges at distance $h_{s0}$ from the centre and its fast edges at $h_{f0}$. Find the edge lengths as functions of time, for intermediate edges that satisfy \eqref{chord}.}

\textbf{Solution.} First, the hole remains bounded by the six moving lines. It cannot pass them, by the half-plane bound. A slightly smaller hexagon with rounded corners, moving at slightly reduced speeds, stays inside the hole, because \eqref{chord} says that the arcs at its corners move more slowly than $v$. In the limit of small rounding the two bounds meet. While both families are present, their distances are
\begin{equation}
h_s=h_{s0}+v_st,\qquad h_f=h_{f0}+v_ft .
\end{equation}

Take one edge at distance $h$ whose two neighbours lie at distance $h'$. With a coordinate $s$ along the edge, measured from the foot of its normal, a point of the edge has the component $h$ along the normal and $s$ across it. It meets the neighbour whose normal is turned by $60^\circ$ where
\begin{equation}
h\cos60^\circ+s\sin60^\circ=h',\qquad\text{so}\qquad s=\frac{2h'-h}{\sqrt3}.
\end{equation}
The other end lies at $-s$, and the length is $2s$. Applied to each family in turn, this gives
\begin{equation}
L_f=\frac{2}{\sqrt3}\,(2h_s-h_f),\qquad
L_s=\frac{2}{\sqrt3}\,(2h_f-h_s).
\label{lengths}
\end{equation}
The length of an edge thus grows with the distance of its neighbours and shrinks with its own. The rate for the fast edges is
\begin{equation}
\frac{dL_f}{dt}=\frac{2}{\sqrt3}\,(2v_s-v_f),
\end{equation}
and there are three cases.

For $r>2$ the fast edges shrink and vanish when $2h_s=h_f$, that is, at
\begin{equation}
t^*=\frac{2h_{s0}-h_{f0}}{v_f-2v_s}.
\label{vanish}
\end{equation}
From then on the hole is a triangle.

For $r=2$ the length $L_f$ is constant. The hole keeps three blunt corners of fixed size, and it is a triangle in the scaled sense only, since the blunt part becomes a vanishing fraction of the whole.

For $1\le r<2$ both families grow. At late times the starting distances drop out, and
\begin{equation}
\frac{L_f}{L_s}\to\frac{2v_s-v_f}{2v_f-v_s}=\frac{2-r}{2r-1}.
\end{equation}
This is one at $r=1$, a regular hexagon, and goes to zero at $r=2$. The polygon of 360 edges from part (d), run with $r=1.5$, gave 0.2504 after 1000 units of time, against a limit of 0.2500. The small excess is the memory of the starting radius: with both distances equal to 1 at the start, \eqref{lengths} gives $501/2001=0.2504$.

\subsection*{(f) What do kinks do to the sharp minimum?}

\textit{An edge is etched row by row. Each row has height $b$. Pairs of kinks appear at a rate $J$ per unit length and run apart, each with speed $u$, until they meet others and vanish. Find the speed of a long edge near the slow orientation in the mean-field approximation, and from it the loss at the corners of the triangle. Estimate the length below which an edge is slowed.}

\textbf{Solution.} Let $n_+$ and $n_-$ be the numbers per unit length of kinks that move to the right and to the left. Opposite kinks approach each other at the speed $2u$. If their positions are uncorrelated, which is the mean-field assumption, they meet $2u\,n_+n_-$ times per unit length and time. In the steady state this balances their creation:
\begin{equation}
J=2u\,n_+n_- .
\end{equation}
Each passing kink advances the edge by $b$, so the speed measured along the slow normal is
\begin{equation}
V=b\,u\,(n_++n_-).
\end{equation}

An edge tilted by $\delta$ has an excess of one kind of kink, $b(n_+-n_-)=\tan\delta$. From $(n_++n_-)^2=(n_+-n_-)^2+4n_+n_-$ it follows that
\begin{equation}
V^2=b^2u^2\left(\frac{\tan^2\delta}{b^2}+\frac{2J}{u}\right)
=u^2\tan^2\delta+v_0^2,\qquad v_0=b\sqrt{2Ju}.
\end{equation}
Here $v_0$ is the speed of the untilted edge, which is the slow-edge speed $v_s$. A tilted line that advances by $V$ along the slow normal advances by $V\cos\delta$ along its own, and therefore
\begin{equation}
v(\delta)=\sqrt{v_0^2\cos^2\delta+u^2\sin^2\delta}.
\label{vicinal}
\end{equation}
For $\tan\delta$ well above $v_0/u$ the speed rises steeply, nearly as $u\sin\delta$. For smaller tilts the minimum is rounded. Since the slope of $v$ vanishes at $\delta=0$, the condition for a perfect triangle fails close to that orientation.

To find the consequence, follow the axis of a corner. The half-plane with normal $\delta$ cuts this axis at the distance $v(\delta)/\cos(60^\circ-\delta)$ per unit time. With $q=\tan\delta$ and $\cos(60^\circ-\delta)=\tfrac12\cos\delta\,(1+\sqrt3\,q)$, the distance is
\begin{equation}
R(q)=\frac{2\sqrt{v_0^2+u^2q^2}}{1+\sqrt3\,q}.
\end{equation}
Setting the derivative of $\ln R$ to zero gives
\begin{equation}
\frac{u^2q}{v_0^2+u^2q^2}=\frac{\sqrt3}{1+\sqrt3\,q}
\quad\Rightarrow\quad u^2q=\sqrt3\,v_0^2
\quad\Rightarrow\quad q=\frac{\sqrt3\,v_0^2}{u^2},
\end{equation}
since the terms $\sqrt3\,u^2q^2$ cancel after cross-multiplication. At this $q$ the root is $v_0\sqrt{1+3v_0^2/u^2}$ and the denominator is $1+3v_0^2/u^2$, so the corner moves out at the speed
\begin{equation}
R_{\min}=\frac{2v_0}{\sqrt{1+3v_0^2/u^2}}
\approx2v_0\left(1-\frac{3v_0^2}{2u^2}\right),
\label{reach}
\end{equation}
where the last form holds for $u\gg v_0$. Fast kinks thus restore the sharp corner. The formula presumes that no other orientation, such as the fast edge itself, cuts deeper.

The speed $v_0$ belongs to a long edge. On an edge of length $L$ each new row needs at least one kink pair, and pairs appear at the rate $JL$, so the mean speed cannot exceed $bJL$. With $J=v_0^2/(2b^2u)$, this ceiling equals $v_0$ at the length
\begin{equation}
L_1=\frac{v_0}{bJ}=\frac{2bu}{v_0}.
\end{equation}
Edges that are not much longer than $L_1$ are slowed.

A random simulation of row removal tested the mean-field speeds. It used 4000 sites, kinks moving one site per step, and a chance of $2\times10^{-4}$ per site and step for a new pair. The simulated speed was 1.029 times the formula for the untilted edge and 1.014 times for a slope of 0.03, within the 6\% allowed for the discrete sites and the random scatter of a single run. For the untilted edge the discrete sites raise the speed by about 1\%, roughly a third of the 2.9\% excess, and the rest is scatter. For edges whose ends receive no kinks from outside, the speeds relative to a long edge were 0.437, 0.639, 0.809, 0.895 and 0.948 at lengths of 0.5, 1, 2, 4 and 8 times $L_1$. These ratios share the scatter of the single long-edge run and are uncertain by about 0.02. The long-run values of the row model are close to 0.43, 0.66, 0.82, 0.91 and 0.96.

\subsection*{(g) An hour of etching}

\textit{Take $v_s=2.0$ nm/min, $v_f=6.0$ nm/min and a regular hexagonal hole with $h_{s0}=h_{f0}=50$ nm, at 600 K. Follow the hole for 60 min. If the two speeds differ through their activation energies alone, what difference does a triangle need?}

\textbf{Solution.} The ratio is $r=3$, above the threshold. At the start all edges have the length $(2/\sqrt3)(50\ \text{nm})=57.7$ nm. After 10 min, $h_s=70$ nm and $h_f=110$ nm, and \eqref{lengths} gives
\begin{align}
L_s&=\frac{2}{\sqrt3}\,(220-70)\ \text{nm}=173.2\ \text{nm},\\
L_f&=\frac{2}{\sqrt3}\,(140-110)\ \text{nm}=34.6\ \text{nm}.
\end{align}
By \eqref{vanish} the fast edges vanish at
\begin{equation}
t^*=\frac{100-50}{6.0-4.0}\ \text{min}=25\ \text{min},
\end{equation}
when the slow edges are 346 nm long. At 60 min the inradius is $h=50+2.0\times60=170$ nm and the corners lie $2h=340$ nm from the centre. The side is $2\sqrt3\,h=589$ nm. The area, half the perimeter times the inradius, is
\begin{equation}
3\sqrt3\,h^2=1.50\times10^5\ \text{nm}^2=0.150\ \mu\text{m}^2 .
\end{equation}

For the energies, let each speed follow an Arrhenius law with the same prefactor, and let $\Delta E$ be the activation energy of the slow edge minus that of the fast edge. Then
\begin{equation}
r=e^{\Delta E/kT},\qquad r\ge2\ \Leftrightarrow\ \Delta E\ge kT\ln2 .
\end{equation}
At 600 K the threshold is 0.036 eV, while $r=3$ corresponds to $\Delta E=kT\ln3=0.057$ eV. A difference that is small beside usual activation energies thus decides between a triangle and a truncated one, provided the intermediate edges satisfy \eqref{chord}. With $\Delta E$ held fixed, $r$ falls on heating and reaches 2 at $600\ \text{K}\times\ln3/\ln2=951$ K. This temperature is a formal limit, since the mechanism need not stay the same over such a range. If the prefactors differ, their ratio multiplies $r$, and a factor of two between them weighs as much as the whole threshold energy.

\subsection*{(h) What has been left out, and how large is it?}

\textit{Estimate the largest neglected effects for the example, with a kink speed of 100 nm/min, a lattice constant of 0.316 nm and oxygen at 150 Torr. Compare the model with real oxidation.}

\textbf{Solution.} The row height is $b=0.316\times\sqrt3/2=0.274$ nm. The rounded minimum is harmless here: \eqref{reach} with $v_0/u=0.02$ shortens the corner distance by 0.06\%.

Short edges matter more. For the fast edge, $L_1=2\times0.274\times100/6.0=9.1$ nm, if its kinks have the same speed and row height. As it shrinks it slows down, and it stops shrinking when its speed has fallen to $2v_s$, which is 0.667 of its full value. Linear interpolation between the simulated speeds puts this at $1.16\,L_1$, or 11 nm, which is too long, because those speeds are slightly low and the curve is concave. With the long-run values the length is close to $1.03\,L_1$. In this estimate the corners do not become sharp near 25 min but keep a blunt edge of about 9 nm, which is under 2\% of the final side. Apart from the 0.06\% corner loss found above, the hole still approaches the triangle in the scaled sense.

For the slow edge $L_1=27.4$ nm, so the starting length of 57.7 nm is $2.1\,L_1$ and the relative speed there is 0.81. If this factor held for the whole hour, the final inradius would be $50+0.81\times120=147$ nm instead of 170 nm. With the long-run factor of 0.83 it would be 150 nm. The slow edges lengthen and speed up, so the true loss in this row model is much smaller than these 20 to 23 nm, about 5 to 6 nm over the hour. The random arrival of rows also roughens the edge. After the 438 rows removed in an hour, the roughness in a single simulated run was 1.0 nm rms. That run used a periodic edge of length $40L_1$, about twice the final side, and lies above the average for such an edge, about 0.7 nm. For the growing edge of the example the average is about 0.6 nm, or 0.5\% of the 120 nm advance, with a spread of 0.2 nm from run to run.

Oxygen supply does not limit the speed. If the reaction is MoS$_2$ + 3.5\,O$_2$ $\to$ MoO$_3$ + 2\,SO$_2$, the fast edge consumes $3.5\,v_f/A$ molecules per unit length and time, where $A=(\sqrt3/2)(0.316\ \text{nm})^2$ is the cell area. The gas delivers $p/\sqrt{2\pi mkT}$ molecules of mass $m$ per unit area and time. Even if only hits on a strip one lattice constant wide count, a fraction of $3\times10^{-8}$ of them suffices. This estimate concerns the arrival of oxygen only. MoO$_3$ is a solid at 600 K, and the model leaves out any slowing by oxide that stays at the edge.

The energy of the edge itself opposes the growth of very small holes. Widening a round hole of radius $R$ by $dR$ costs $2\pi\gamma\,dR$, with edge energy $\gamma$ per length, and releases $\Delta g\,2\pi R\,dR/A$, with reaction energy $\Delta g$ per cell. The two balance at $R_c=\gamma A/\Delta g$. For assumed rough values of 5 eV/nm and 10 eV this is 0.04 nm, below the size of a cell. At $R=50$ nm the driving energy is reduced by the fraction $R_c/R$, about 0.1\%.

Triangular pits do form when MoS$_2$ is oxidized in air at a few hundred degrees Celsius, which is the regime of the example. The edge speeds used here are rough values, since real ones vary strongly with temperature, humidity and sample quality. The kink speed is an assumption, and it pulls in two directions. At 10 nm/min, with the edge speeds held fixed, \eqref{reach} gives a corner loss of about 6\%. At 1000 nm/min, $L_1$ becomes ten times longer, 274 nm for the slow edges and 91 nm for the fast ones. The blunt edge also becomes ten times longer, about 95 nm, but only at late times, when the slow edges are much longer than their $L_1$. The starting edges of 57.7 nm are shorter than both lengths, so both families are strongly slowed from the start, and the results of part (g) no longer apply. Real layers also break the assumption of a speed independent of position, through grain boundaries, strain and the substrate. If the slow edges moved 20\% faster in one region, the inradius there would grow by 144 nm instead of 120 nm in the hour, and $r$ would drop from 3 to 2.5, still above the threshold. Finally, holes merge. In the ideal model, two such holes in the same crystal grow into parallel triangles of equal size. These cannot have met within the hour if their centres are farther apart than one final side, 589 nm. Closer ones may have, depending on the direction from one to the other, and the single-hole result then no longer applies. The remaining digits of the example are in the numerical output.

\section*{Computed results}
\begin{verbatim}
THRESHOLDS (slow speed = 1)
long edges, fast speed 1.9: 6
long edges, fast speed 2.1: 3
long edges, fast 3, midway 1.70: 9
long edges, fast 3, midway 1.76: 3
late fast/slow length at ratio 1.5, followed: 0.2504
late fast/slow length at ratio 1.5, formula: 0.2500
ratio 3: inner triangle in hole, hole in outer: (True, True)
ratio 1.5: inner triangle in hole, hole in outer: (False, True)
EXAMPLE INPUTS (rough, MoS2 in air)
slow, fast edge speed: 2.0, 6.0 nm/min
kink speed: 100 nm/min
starting inradius: 50 nm; time: 60 min
temperature: 600 K
lattice constant, row height: 0.316, 0.274 nm
EXAMPLE RESULTS
every edge at start: 57.7 nm
slow, fast edge at 10 min: 173.2, 34.6 nm
fast edges vanish at: 25.0 min
slow edge when fast edges vanish: 346.4 nm
final inradius: 170 nm
final centre-to-corner distance: 340 nm
final triangle side: 588.9 nm
final hole area: 1.502e+05 nm^2
barrier difference for this speed ratio: 0.0568 eV
barrier difference needed for ratio 2: 0.0358 eV
triangle up to temperature: 951 K
NEGLECTED EFFECTS
corner shortening by smooth minimum: 0.060 %
row speed, simulated / formula: 1.029
tilted row speed, simulated / formula: 1.014
edge length 0.5 x (2bu/v): relative speed 0.437
edge length 1.0 x (2bu/v): relative speed 0.639
edge length 2.0 x (2bu/v): relative speed 0.809
edge length 4.0 x (2bu/v): relative speed 0.895
edge length 8.0 x (2bu/v): relative speed 0.948
length 2bu/v, slow and fast edge: 27.4, 9.1 nm
blunt fast edge left at corners: 10.6 nm
relative speed of slow edge at start: 0.81
rows removed from slow edge: 438
rms edge roughness at end: 1.04 nm
oxygen pressure: 150 Torr
fraction of oxygen hits used at fast edge: 3.4e-08
assumed edge energy: 5 eV/nm
assumed reaction energy: 10 eV per MoS2
critical hole radius from edge energy: 0.043 nm
\end{verbatim}
